Thermal diffuse scattering correction to integrated Bragg intensities

1. Statement

Acoustic phonons scatter radiation into a diffuse peak centred on each Bragg reflection. A scan that collects the reflection collects part of this thermal diffuse scattering (TDS) with it. Let the scan cover a sphere of radius q_m around the reciprocal lattice vector G. Under the premises of Section 2 the observed integrated intensity is

I_obs = I_Bragg (1 + α),   (1)

α = k_B T G² q_m K/(2π²) = 8 k_B T q_m K s².   (2)

Here T is the temperature, k_B is Boltzmann's constant, s = sin θ/λ = |G|/(4π), θ is the Bragg angle and λ the wavelength. The coefficient K is a mean elastic compliance. For an elastically isotropic solid of density ρ, with longitudinal and transverse sound speeds v_L and v_T,

K = (1/3) [1/(ρv_L²) + 2/(ρv_T²)].   (3)

For a cubic crystal of any elastic anisotropy, (1) and (2) hold with

K = (1/3) ⟨ Σ_j 1/(ρv_j²) ⟩_Ω,   (4)

where v_j is the speed of the acoustic branch j = 1, 2, 3 and ⟨ ⟩_Ω is the average over directions of propagation.

The Bragg intensity contains the Debye–Waller factor exp(−2Bs²). A refinement that treats I_obs as if it were I_Bragg returns, to first order in α, the apparent displacement parameter

B_app = B − ΔB,   ΔB = 4 k_B T q_m K.   (5)

2. Conventions and premises

The scattering vector Q is the difference of the scattered and incident wave vectors, each of length 2π/λ. Reciprocal lattice vectors satisfy exp(iG·R) = 1 for every lattice vector R. The symbols Q, G, q, R, u, e and n denote vectors; |q| is a length and G² = G·G. Brackets ⟨ ⟩ without a subscript denote the thermal average. The displacement parameter is B = 8π²⟨u_x²⟩, where ⟨u_x²⟩ is the mean square displacement of an atom along one axis. Polarisation, absorption and scan-speed factors are taken as divided out, so that an integrated intensity is an integral over d³Q.

P1. The scattering is kinematic. Each atom moves rigidly and scatters with amplitude f(Q). The intensity is summed over all energy transfers at fixed Q, so that it is the thermal average of the squared amplitude for the instantaneous positions of the atoms.

P2. The crystal is a stable harmonic Bravais lattice in thermal equilibrium. It has N atoms of mass m, a primitive cell of volume V₀ and density ρ = m/V₀. Boundary conditions are periodic and N is taken to infinity.

P3. The expansion of the intensity in numbers of phonons is cut off after the one-phonon term. The Debye–Waller factor is kept unexpanded.

P4. The scan collects, with uniform weight, all the intensity in the sphere |Q − G| ≤ q_m, which lies inside the Brillouin zone centred on G. No background is subtracted; Section 9 treats a subtraction separately.

P5. The sphere is small. Its radius satisfies q_m ≪ |G|, the smooth functions of Q in the intensity are given their values at G, and the phonons with |q| ≤ q_m are the sound waves of continuum elasticity.

P6. These phonons are classically excited: their angular frequencies satisfy ħω ≪ k_B T.

P7. The solid is isotropic or cubic, so that the mean square displacement is the same along every axis.

3. Thermal average of the intensity

Atom l has the position R_l + u_l, where R_l is its lattice site and u_l its displacement. By P1,

I(Q) = |f|² Σ_l Σ_l′ exp[iQ·(R_l − R_l′)] ⟨exp(iX)⟩,   X = Q·(u_l − u_l′).   (6)

Displacements taken at the same time commute with one another, so they may be treated as ordinary random variables. In a harmonic crystal each is a linear combination of independent oscillator coordinates, and the coordinate of an oscillator in thermal equilibrium has a Gaussian distribution of zero mean. Hence X is Gaussian with zero mean, and the Fourier transform of its distribution is

⟨exp(iX)⟩ = exp(−⟨X²⟩/2).   (7)

Define the correlation function and its value at zero separation by

Γ(R) = ⟨(Q·u_l)(Q·u_l′)⟩ with R = R_l − R_l′,   2W = Γ(0) = ⟨(Q·u_l)²⟩.   (8)

By translational symmetry Γ depends on the two sites through their difference. Expanding the square of X gives ⟨X²⟩ = 2Γ(0) − 2Γ(R), so the right side of (7) equals exp(−2W) exp[Γ(R)]. The double sum in (6) becomes N times a single sum:

I(Q) = N |f|² exp(−2W) Σ_R exp(iQ·R) exp[Γ(R)].   (9)

By P7, 2W = Q²⟨u_x²⟩. At Q = G, where G² = 16π²s², this is

2W = 16π²s²⟨u_x²⟩ = 2Bs²,   (10)

which gives the Debye–Waller factor quoted in Section 1.

4. The correlation function in normal modes

A normal mode has a wave vector q in the first Brillouin zone, a branch index j, a frequency ω_j(q) and a unit polarisation vector e_j(q). Every site of a Bravais lattice is a centre of inversion, so the dynamical matrix is real, symmetric and even in q. The three vectors e_j can therefore be chosen real, orthonormal and even in q. The displacements are

u_l = (Nm)^(−1/2) Σ_q Σ_j e_j(q) ξ_j(q) exp(iq·R_l),   (11)

with ξ_j(−q) = ξ_j(q)* because u_l is real. The rigid translations at q = 0 are left out.

With this normalisation the potential energy is (1/2) Σ_q Σ_j ω_j² |ξ_j|². By the virial theorem it makes up half the mean energy of each oscillator, so that

⟨|ξ_j|²⟩ = E_j/ω_j²,   E_j = (ħω_j/2) coth[ħω_j/(2k_B T)].   (12)

E_j is the mean energy of a quantum oscillator, zero-point energy included. Different modes are uncorrelated: the average of ξ_j(q) ξ_j′(q′)* vanishes unless q′ = q and j′ = j. Inserting (11) in (8) thus leaves a single sum over modes,

Γ(R) = [1/(Nm)] Σ_q Σ_j (Q·e_j)² (E_j/ω_j²) exp(−iq·R).

The sign in the exponent may be chosen freely, because the rest of the summand is even in q. The allowed wave vectors have the density NV₀/(2π)³, so for large N

Γ(R) = [1/((2π)³ρ)] ∫_BZ d³q Σ_j (Q·e_j)² (E_j/ω_j²) exp(−iq·R),   (13)

where the integral runs over the Brillouin zone and m/V₀ has been replaced by ρ.

5. Bragg and one-phonon intensities

In the series exp Γ = 1 + Γ + Γ²/2 + …, the term of order p contains p sums over modes and is the p-phonon term. By P3 the first two are kept, and I = I₀ + I₁. Both are evaluated with the Poisson summation formula for a lattice,

Σ_R exp(iQ·R) = [(2π)³/V₀] Σ_G δ(Q − G).   (14)

The term 1 gives the Bragg peaks:

I₀(Q) = N |f|² exp(−2W) [(2π)³/V₀] Σ_G δ(Q − G).

The scan sphere contains one reciprocal lattice point, by P4. Integration over it yields

I_Bragg = N |f|² exp(−2W) (2π)³/V₀,   (15)

with f and W taken at G.

For the term Γ, insert (13) in (9). The sum over R is (14) with Q − q in place of Q. Its delta functions select the one q in the Brillouin zone for which Q = G + q. The factors (2π)³ cancel, and ρV₀ = m, so that

I₁(G + q) = N |f|² exp(−2W) (1/m) Σ_j (Q·e_j)² E_j/ω_j².   (16)

The observed intensity is I_Bragg plus the integral of (16) over the sphere. This has the form (1), with α defined as the ratio of that integral to I_Bragg. By P5 the factor |f|² exp(−2W) in (16) takes its value at G and cancels against the same factor in (15), and Q·e_j becomes G·e_j. The result is

α = [1/((2π)³ρ)] ∫ d³q Σ_j (G·e_j)² E_j/ω_j²,   integrated over |q| ≤ q_m.   (17)

The atomic amplitude and the number of atoms have dropped out. The ratio α is therefore the same for every radiation that satisfies P1.

6. Integration over the sphere

By P6, E_j in (17) is replaced by k_B T. The effect of this replacement can be bounded. With y = ħω/(2k_B T), equation (12) reads E = k_B T y coth y. The partial fraction expansion

y coth y = 1 + Σ_p 2y²/(y² + p²π²),   p = 1, 2, 3, …,

together with Σ_p 1/p² = π²/6, shows that 1 ≤ y coth y ≤ 1 + y²/3. No term of the integrand in (17) is negative. If ω_max is an upper limit for the frequencies in the sphere, the quantum value of (17) therefore exceeds the classical one by a fraction of at most

η = (1/12) [ħω_max/(k_B T)]².   (18)

By P5 the modes obey the elastic wave equation

ρ ∂²u_a/∂t² = Σ_bcd C_abcd ∂²u_c/(∂x_b ∂x_d),

where C_abcd is the stiffness tensor and a, b, c, d are Cartesian indices. Write q = |q| n with n a unit vector. A plane wave of polarisation e_j and frequency ω_j = v_j|q| solves the equation if

Λ(n) e_j = ρv_j² e_j,   Λ_ac(n) = Σ_bd C_abcd n_b n_d.   (19)

The Christoffel matrix Λ is symmetric, and it is positive definite because the crystal is stable. Its inverse has the same eigenvectors e_j, with eigenvalues 1/(ρv_j²). Consequently

Σ_j (G·e_j)²/(ρω_j²) = G·Λ⁻¹(n)·G/|q|².   (20)

Along any direction from the reciprocal lattice point, the one-phonon intensity thus falls as 1/|q|². This is the diffuse peak of Section 1.

In spherical coordinates d³q = |q|² d|q| dΩ. The factor |q|² cancels the singularity of (20), so each shell of given thickness contributes equally and the radial integral is q_m. The angular integral is 4π times the average over directions. Hence

α = [k_B T/(2π)³] · q_m · 4π G·⟨Λ⁻¹⟩_Ω·G = [k_B T q_m/(2π²)] G·⟨Λ⁻¹⟩_Ω·G.   (21)

7. The average over directions

Isotropic solid. One branch is polarised along n and has the speed v_L. The other two are polarised perpendicular to n and share the speed v_T. Let χ be the angle between n and G. The longitudinal branch has (G·e)² = G² cos²χ. Since the three polarisations are orthonormal, the two transverse branches together have G² sin²χ. Therefore

G·Λ⁻¹·G = G² [cos²χ/(ρv_L²) + sin²χ/(ρv_T²)].

The average of cos²χ over the sphere is (1/2) ∫ cos²χ sin χ dχ from 0 to π, which equals 1/3. That of sin²χ is then 2/3. It follows that G·⟨Λ⁻¹⟩_Ω·G = G²K with K given by (3). Insertion in (21) proves the first form of (2), and G² = 16π²s² gives the second.

Cubic crystal. A rotation O of the cubic point group transforms the Christoffel matrix as Λ(On) = OΛ(n)Oᵀ. The average over n is unaffected by the rotation, so the matrix ⟨Λ⁻¹⟩_Ω is invariant under O. Rotations by π about the cube axes reverse the signs of its off-diagonal elements, which must therefore vanish. Rotations by 2π/3 about a body diagonal permute its diagonal elements, which must therefore be equal. The matrix is thus K times the unit matrix, with

K = (1/3) ⟨tr Λ⁻¹⟩_Ω.   (22)

The trace is the sum of the eigenvalues 1/(ρv_j²), so (22) is (4), and (21) again reduces to (2). For a spherical scan region, α depends on the length of G and not on its direction, however anisotropic the cubic crystal is.

The trace can be written in terms of the three elastic constants. Put β = C₁₁ − C₄₄ and γ = C₁₂ + C₄₄, and refer n to the cube axes. Then Λ is C₄₄ times the unit matrix plus a matrix M with

M_aa = βn_a²,   M_ab = γn_a n_b for a ≠ b.

Define

H = β − γ = C₁₁ − C₁₂ − 2C₄₄,
P = n₁²n₂² + n₂²n₃² + n₃²n₁²,
S = n₁²n₂²n₃².

The trace of M is β. The sum of its principal 2 × 2 minors is (β² − γ²)P = H(C₁₁ + C₁₂)P. Its determinant is (β³ − 3βγ² + 2γ³)S = H²(β + 2γ)S.

Adding C₄₄ to each eigenvalue of M gives the corresponding invariants of Λ. The sum of the principal 2 × 2 minors is D₂ = 3C₄₄² + 2C₄₄β + (β² − γ²)P, and the determinant is D₃ = C₄₄³ + C₄₄²β + C₄₄(β² − γ²)P + det M. By Cramer's rule the trace of the inverse is their ratio:

tr Λ⁻¹ = D₂/D₃,   (23)

D₂ = C₄₄(2C₁₁ + C₄₄) + H(C₁₁ + C₁₂)P,

D₃ = C₁₁C₄₄² + HC₄₄(C₁₁ + C₁₂)P + H²(C₁₁ + 2C₁₂ + C₄₄)S.

For H = 0 the ratio is 1/C₁₁ + 2/C₄₄ in every direction. This is the isotropic result (3), with ρv_L² = C₁₁ and ρv_T² = C₄₄.

For H ≠ 0, put n₃ = μ, n₁ = (1 − μ²)^(1/2) cos φ and n₂ = (1 − μ²)^(1/2) sin φ, so that dΩ = dμ dφ. P and S are unchanged by sign reversals of the components and by the exchange of n₁ and n₂. It is therefore enough to average over the wedge 0 ≤ μ ≤ 1, 0 ≤ φ ≤ π/4, whose solid angle is π/4:

K = [4/(3π)] ∫₀¹ dμ ∫₀^(π/4) dφ D₂/D₃.   (24)

A lower bound from the isotropic formula. The stiffness for a displacement along n is n·Λ·n = C₁₁ − 2HP. The stiffnesses for two orthogonal displacements perpendicular to n add up to the rest of the trace, tr Λ = C₁₁ + 2C₄₄. Since ⟨n₁²n₂²⟩_Ω = 1/15, the average of P is 1/5. The mean longitudinal and transverse stiffnesses are then

c_L = C₁₁ − 2H/5,   c_T = C₄₄ + H/5.   (25)

For any unit vector e the Cauchy–Schwarz inequality gives e·Λ⁻¹·e ≥ 1/(e·Λ·e). Sum this over the three displacement directions. Because 1/x is convex for x > 0, the mean of the reciprocals is at least the reciprocal of the mean, both for the transverse pair and for the average over n. Hence

K ≥ K_iso = (1/3)(1/c_L + 2/c_T).   (26)

Using (3) with direction-averaged stiffnesses thus gives a lower bound on the correction for a cubic crystal.

8. The shift of the refined B

With ΔB = 4k_B T q_m K, equation (2) reads α = 2ΔB s². Combining (1), (10) and (15) gives

I_obs/|f|² = A exp(−2Bs²) (1 + 2ΔB s²),

where the scale factor A is common to all reflections. Take the logarithm and use ln(1 + α) = α to first order:

ln(I_obs/|f|²) = ln A − 2(B − ΔB)s².   (27)

A refinement without the TDS term fits the same data to ln A_app − 2B_app s². Equation (27) is a straight line in s² of just this form. To this order the fit therefore leaves no residual, whatever weights are given to the reflections, and returns A_app = A and B_app = B − ΔB. This proves (5). It also shows that the omission cannot be detected from the quality of the fit at first order in α.

The shift has a direct meaning. At R = 0 and Q = G, equation (13) expresses 2W as an integral over the Brillouin zone, and (17) is the same integral restricted to the scan sphere. Thus α is the part of 2W that is due to the phonons with |q| ≤ q_m, and ΔB is their contribution to B. To first order, the intensity that these phonons remove from the Bragg peak reappears inside the scan region and is counted. The refined B_app measures the motion due to the remaining modes.

9. Subtraction of a flat background

Suppose now that the mean intensity in the shell q_m ≤ |q| ≤ r q_m, with r > 1, is taken as a flat background and subtracted throughout the sphere. Let the shell also lie inside the Brillouin zone and satisfy P5 and P6.

By (20), the one-phonon intensity averaged over directions is J/|q|², with J a constant. Its integral over the sphere is 4πJq_m. Its mean over the shell is

4πJ(r − 1)q_m / [(4π/3)(r³ − 1)q_m³] = 3J/[(1 + r + r²)q_m²].

Multiplying by the volume 4πq_m³/3 of the sphere gives the amount subtracted, 4πJq_m/(1 + r + r²). The correction that remains is

α_net = α [1 − 1/(1 + r + r²)].   (28)

The bracket does not depend on s, so ΔB is multiplied by the same factor. For a background read at the surface of the sphere, r tends to 1 and the factor is 2/3. Such a subtraction removes one third of the one-phonon intensity and leaves two thirds in the reflection.

10. Numerical illustration: lead at 300 K

Take a face-centred cubic Pb single crystal at T = 300 K and a scan sphere of radius q_m = 0.1 Å⁻¹, and treat it under premises P1 to P7. The harmonic crystal is given the room-temperature elastic constants (compiled values listed by Blaschke)

C₁₁ = 49.66 GPa,   C₁₂ = 42.31 GPa,   C₄₄ = 14.98 GPa.

By (2) and (24), neither the density nor the lattice parameter is needed.

The anisotropy parameter is H = −22.61 GPa, so the cubic form of K applies. Numerical integration of (24) gives

K = 0.0832 GPa⁻¹.

The mean stiffnesses (25) are c_L = 58.7 GPa and c_T = 10.5 GPa. With them the isotropic formula gives K_iso = 0.0694 GPa⁻¹. This is 83 % of K, in agreement with the bound (26).

With k_B T = 4.14 × 10⁻²¹ J, equation (5) gives

ΔB = 4k_B T q_m K = 0.138 Å²,

whereas K_iso would give 0.115 Å². Equations (1) and (2), evaluated with K at three chosen values of s, give the following corrections. The last entry in each line is the factor by which an observed intensity is multiplied to recover the Bragg intensity.

s = 0.2 Å⁻¹:   |G| = 2.51 Å⁻¹,   α = 0.0110,   1/(1 + α) = 0.989
s = 0.4 Å⁻¹:   |G| = 5.03 Å⁻¹,   α = 0.0441,   1/(1 + α) = 0.958
s = 0.6 Å⁻¹:   |G| = 7.54 Å⁻¹,   α = 0.0993,   1/(1 + α) = 0.910

The ratio q_m/|G|, which P5 requires to be small, is at most 0.040 for these values.

To compare ΔB with B itself, the whole phonon spectrum is needed. Model it by the Debye distribution 3ω²/ω_D³ for 0 ≤ ω ≤ ω_D, with ħω_D = k_B Θ. Take Θ = 105 K (compiled value listed by Wikipedia, temperature not stated) and m = 207.2 amu. Averaging (13) at R = 0 over three orthogonal directions of Q replaces (Q·e_j)² by Q²/3. It follows that ⟨u_x²⟩ is the mean of E/(mω²) over all 3N modes. With ω = tω_D and y = tΘ/(2T), the Debye model therefore has

B_D = [24π² k_B T/(mω_D²)] ∫₀¹ y coth y dt = 1.51 Å².   (29)

In the same model no frequency exceeds ω_D. By (18), the classical replacement of P6 then changes α by at most (Θ/T)²/12 = 1.0 %.

A refinement that omits the TDS correction would return B_app = 1.38 Å² in place of the model's 1.51 Å², a value too low by 9.1 %. If a flat background read at the surface of the sphere is subtracted first, (28) reduces the shift to 0.0919 Å², which is 6.1 % of B_D.